# Negative Hessian Eigenvalues in the BFGS and Bofill Updates: verification in Python

```python
"""
Result under test: how Hessian updates treat negative eigenvalues.
B = model Hessian, s = step, y = change of gradient, xi = y - B s,
a = s.B.s (model curvature times |s|^2), b = y.s (true mean curvature times
|s|^2).
BFGS: number of negative eigenvalues changes by -[a<0] + [b<0], so with the
safeguard b > 0 it can never rise. The update has poles at a = 0 and b = 0;
the safeguard keeps neither a nor b away from zero when B is indefinite.
Bofill (mix of symmetric rank-one, SR1, and Powell, PSB): no pole, change of B
at most sqrt(2)|xi|/|s| in Frobenius norm, either sign of b accepted.
Surface: Mueller-Brown, model units (energy e.u., length l.u.).
"""
import numpy as np

AMP = np.array([-200.0, -100.0, -170.0, 15.0])
CXX = np.array([-1.0, -1.0, -6.5, 0.7])
CXY = np.array([0.0, 0.0, 11.0, 0.6])
CYY = np.array([-10.0, -10.0, -6.5, 0.7])
X0 = np.array([1.0, 0.0, -0.5, -1.0])
Y0 = np.array([0.0, 0.5, 1.5, 1.0])


def terms(p):
    dx, dy = p[0] - X0, p[1] - Y0
    v = AMP * np.exp(CXX * dx**2 + CXY * dx * dy + CYY * dy**2)
    return v, 2 * CXX * dx + CXY * dy, CXY * dx + 2 * CYY * dy


def energy(p):
    return terms(p)[0].sum()


def gradient(p):
    v, ux, uy = terms(p)
    return np.array([(v * ux).sum(), (v * uy).sum()])


def hessian(p):
    v, ux, uy = terms(p)
    hxy = (v * (ux * uy + CXY)).sum()
    return np.array([[(v * (ux**2 + 2 * CXX)).sum(), hxy],
                     [hxy, (v * (uy**2 + 2 * CYY)).sum()]])


def bfgs(B, s, y):
    Bs = B @ s
    return B - np.outer(Bs, Bs) / (s @ Bs) + np.outer(y, y) / (y @ s)


def sr1(B, s, y):
    xi = y - B @ s
    return B + np.outer(xi, xi) / (xi @ s)


def psb(B, s, y):
    xi, ss = y - B @ s, s @ s
    return (B + (np.outer(xi, s) + np.outer(s, xi)) / ss
            - (xi @ s) * np.outer(s, s) / ss**2)


def bofill(B, s, y):
    xi = y - B @ s
    if xi @ s == 0.0:
        return psb(B, s, y)
    phi = (xi @ s)**2 / ((xi @ xi) * (s @ s))
    return phi * sr1(B, s, y) + (1 - phi) * psb(B, s, y)


def negatives(M):
    return int((np.linalg.eigvalsh(M) < 0).sum())


norm = np.linalg.norm

# --- derivatives of the surface against central differences
probe, d = np.array([-0.7, 0.8]), 1e-5
axes = np.eye(2)
fd_g = np.array([(energy(probe + d * e) - energy(probe - d * e)) / (2 * d)
                 for e in axes])
fd_h = np.array([(gradient(probe + d * e) - gradient(probe - d * e)) / (2 * d)
                 for e in axes])
assert np.allclose(fd_g, gradient(probe), atol=1e-4)
assert np.allclose(fd_h, hessian(probe), atol=1e-3)

# --- general algebra on random matrices of dimension 4
rng = np.random.default_rng(7)
samples, largest_ratio = 2000, 0.0
seen_changes = set()
for _ in range(samples):
    M = rng.normal(size=(4, 4))
    B = M + M.T
    s, y = rng.normal(size=4), rng.normal(size=4)
    a, b = s @ B @ s, y @ s
    change = negatives(bfgs(B, s, y)) - negatives(B)
    assert change == int(b < 0) - int(a < 0)
    seen_changes.add(change)
    new, xi = bofill(B, s, y), y - B @ s
    assert np.allclose(new @ s, y, atol=1e-8)
    scale = norm(xi) / norm(s)
    ratio = norm(new - B) / scale
    largest_ratio = max(largest_ratio, ratio)
    assert ratio <= np.sqrt(2) + 1e-9
    shift = np.abs(np.linalg.eigvalsh(new) - np.linalg.eigvalsh(B)).max()
    assert shift <= np.sqrt(2) * scale + 1e-9
    assert np.linalg.eigvalsh(new)[0] <= b / (s @ s) + 1e-9
    # element of each update along the part of xi normal to s
    c = xi @ s / (norm(xi) * norm(s))
    n = xi - (xi @ s) * s / (s @ s)
    n /= norm(n)
    q = [n @ (f(B, s, y) - B) @ n / scale for f in (sr1, psb, bofill)]
    assert np.allclose(q, [(1 - c * c) / c, 0.0, c * (1 - c * c)],
                       rtol=1e-6, atol=1e-8)
assert seen_changes == {-1, 0, 1}

# xi almost normal to s: SR1 explodes, the mix does not
s, xi = np.array([1.0, 0.0]), np.array([1e-5, 1.0])
B = np.diag([2.0, -1.0])
sr1_jump = norm(sr1(B, s, B @ s + xi) - B)
mix_jump = norm(bofill(B, s, B @ s + xi) - B)
assert sr1_jump > 1e4 and mix_jump < 1.5

# --- the saddle, by Newton iteration with the analytic Hessian
saddle = np.array([-0.8, 0.6])
for _ in range(30):
    saddle = saddle - np.linalg.solve(hessian(saddle), gradient(saddle))
assert norm(gradient(saddle)) < 1e-8 and norm(saddle - [-0.8, 0.6]) < 0.1
H = hessian(saddle)
lam, vec = np.linalg.eigh(H)
assert lam[0] < 0 < lam[1]
mode = vec[:, 0] * np.sign(vec[1, 0])

# --- exact Hessian at the saddle, short steps in all directions
h, n_dir = 0.01, 3600
jump_bfgs, jump_mix, bounds, count_bfgs, count_mix = [], [], [], [], []
model_curv, true_curv, steps = [], [], []
for angle in 2 * np.pi * np.arange(n_dir) / n_dir:
    s = h * (np.cos(angle) * mode + np.sin(angle) * vec[:, 1])
    y = gradient(saddle + s) - gradient(saddle)
    Bb, Bm = bfgs(H, s, y), bofill(H, s, y)
    jump_bfgs.append(norm(Bb - H))
    jump_mix.append(norm(Bm - H))
    bounds.append(np.sqrt(2) * norm(y - H @ s) / h)
    count_bfgs.append(negatives(Bb))
    count_mix.append(negatives(Bm))
    model_curv.append(s @ H @ s / h**2)
    true_curv.append(y @ s / h**2)
    steps.append(s)
model_curv, true_curv = np.array(model_curv), np.array(true_curv)
count_bfgs = np.array(count_bfgs)
assert max(bounds) < np.abs(lam).min()
assert set(count_mix) == {1}
assert {0, 2} <= set(count_bfgs.tolist())
assert max(jump_bfgs) > 100 * max(jump_mix)
pick = int(np.argmax(np.minimum(-model_curv, true_curv)))
assert model_curv[pick] < 0 < true_curv[pick]
s_loss = steps[pick]
y_loss = gradient(saddle + s_loss) - gradient(saddle)
eig_loss_bfgs = np.linalg.eigvalsh(bfgs(H, s_loss, y_loss))
eig_loss_mix = np.linalg.eigvalsh(bofill(H, s_loss, y_loss))
assert eig_loss_bfgs[0] > 0 > eig_loss_mix[0]

# --- learning on the quadratic model of the saddle: two oblique steps
guess = 500.0
learn = {}
for name, update in (("SR1", sr1), ("Bofill", bofill), ("Powell", psb)):
    B = guess * np.eye(2)
    for s in (np.array([1.0, 0.0]), np.array([1.0, 1.0]) / np.sqrt(2)):
        B = update(B, s, H @ s)
    learn[name] = norm(B - H)
assert learn["SR1"] < 1e-6 < learn["Bofill"] < learn["Powell"]

# --- searches from one start and one positive definite matrix
offset, cap, tol = 0.05, 0.1, 1e-5
start = saddle + offset * mode
w, U = np.linalg.eigh(hessian(start))
B_start = U @ np.diag(np.abs(w)) @ U.T


def search(update, safeguard, max_steps=200):
    """Step -B^-1 g with length cap; safeguard: skip b <= 0, backtrack."""
    x, B = start.copy(), B_start.copy()
    log, skipped = [], 0
    for _ in range(max_steps):
        g = gradient(x)
        if norm(g) < tol:
            break
        s = -np.linalg.solve(B, g)
        s *= min(1.0, cap / norm(s))
        if safeguard:
            assert g @ s < 0
            for _ in range(40):
                if energy(x + s) <= energy(x) + 1e-4 * (g @ s) + 1e-11:
                    break
                s = s / 2
        y = gradient(x + s) - g
        x = x + s
        if safeguard and y @ s <= 0:
            skipped += 1
        else:
            B = update(B, s, y)
        log.append((x.copy(), y @ s / (s @ s), np.linalg.eigvalsh(B)))
    return x, B, log, skipped


x_min, B_min, log_min, skipped = search(bfgs, True)
x_mix, B_mix, log_mix, _ = search(bofill, False)
x_raw, B_raw, log_raw, _ = search(bfgs, False)
assert norm(gradient(x_min)) < tol and negatives(hessian(x_min)) == 0
assert all(rec[2][0] > 0 for rec in log_min) and skipped > 0
assert norm(x_min - saddle) > 0.3
assert norm(gradient(x_mix)) < tol and norm(x_mix - saddle) < 1e-6
assert log_mix[0][1] < 0 and all(rec[2][0] < 0 for rec in log_mix)
assert negatives(B_mix) == 1
assert np.allclose(log_min[0][0], log_mix[0][0], atol=1e-12)

K = "e.u./l.u.^2"
print(f"random tests: {samples} matrices of dimension 4")
print(f"largest Bofill change / (|xi|/|s|): {largest_ratio:.4f}")
print(f"near-normal xi: SR1 change {sr1_jump:.3e}, Bofill {mix_jump:.4f}")
print(f"saddle: x = {saddle[0]:.5f}, y = {saddle[1]:.5f} l.u.")
print(f"saddle energy: {energy(saddle):.4f} e.u.")
print(f"saddle Hessian xx, xy, yy: {H[0,0]:.2f}, {H[0,1]:.2f}, {H[1,1]:.2f} {K}")
print(f"saddle eigenvalues: {lam[0]:.2f}, {lam[1]:.2f} {K}")
print(f"transition mode: ({mode[0]:.4f}, {mode[1]:.4f})")
print(f"(a) {n_dir} directions, step length {h} l.u.")
print(f"largest change of B, raw BFGS: {max(jump_bfgs):.3e} {K}")
print(f"largest change of B, Bofill: {max(jump_mix):.2f} {K}")
print(f"largest bound sqrt(2)|xi|/|s|: {max(bounds):.2f} {K}")
for k in (0, 1, 2):
    print(f"raw BFGS, directions leaving {k} negative: {(count_bfgs == k).sum()}")
print(f"Bofill, directions leaving 1 negative: {count_mix.count(1)}")
print(f"loss step: ({s_loss[0]:.6f}, {s_loss[1]:.6f}) l.u.")
print(f"  model curvature {model_curv[pick]:.3f}, true {true_curv[pick]:.3f} {K}")
print(f"  BFGS eigenvalues {eig_loss_bfgs[0]:.3f}, {eig_loss_bfgs[1]:.1f} {K}")
print(f"  Bofill eigenvalues {eig_loss_mix[0]:.2f}, {eig_loss_mix[1]:.2f} {K}")
print(f"(b) start: ({start[0]:.5f}, {start[1]:.5f}) l.u., offset {offset} l.u.")
print(f"true eigenvalues at start: {w[0]:.2f}, {w[1]:.2f} {K}")
print(f"step cap {cap} l.u., gradient tolerance {tol:.0e} e.u./l.u.")
print(f"safeguarded BFGS: {len(log_min)} steps, {skipped} updates skipped")
print(f"  end ({x_min[0]:.5f}, {x_min[1]:.5f}) l.u., E = {energy(x_min):.4f} e.u.")
print(f"  smallest eigenvalue of B in run: {min(r[2][0] for r in log_min):.2f} {K}")
ew = np.linalg.eigvalsh(hessian(x_min))
print(f"  true eigenvalues at end: {ew[0]:.2f}, {ew[1]:.2f} {K}")
print(f"Bofill: {len(log_mix)} steps, end ({x_mix[0]:.5f}, {x_mix[1]:.5f}) l.u.")
print("  step, distance to saddle (l.u.), mean curvature, eigenvalues of B")
for i, (x, curv, e) in enumerate(log_mix[:10], 1):
    print(f"  {i:2d} {norm(x - saddle):.2e} {curv:9.2f} {e[0]:9.2f} {e[1]:9.2f}")
eb = np.linalg.eigvalsh(B_mix)
print(f"  final eigenvalues of B: {eb[0]:.2f}, {eb[1]:.2f} {K}")
print(f"raw BFGS: {len(log_raw)} steps, end ({x_raw[0]:.5f}, {x_raw[1]:.5f}) l.u.")
print(f"  final gradient norm {norm(gradient(x_raw)):.1e} e.u./l.u.")
print(f"  largest |eigenvalue| of B: {max(abs(r[2]).max() for r in log_raw):.3e} {K}")
print(f"  negative eigenvalues of B at end: {negatives(B_raw)}")
print(f"(c) start matrix {guess:.0f} times unit matrix, error after 2 steps, {K}")
print(f"  SR1 {learn['SR1']:.1e}, Bofill {learn['Bofill']:.2f}, "
      f"Powell {learn['Powell']:.2f}")
print("PASS")
```

Output:

```
random tests: 2000 matrices of dimension 4
largest Bofill change / (|xi|/|s|): 1.4142
near-normal xi: SR1 change 1.000e+05, Bofill 1.4142
saddle: x = -0.82200, y = 0.62431 l.u.
saddle energy: -40.6648 e.u.
saddle Hessian xx, xy, yy: -229.26, 612.61, -31.36 e.u./l.u.^2
saddle eigenvalues: -750.86, 490.24 e.u./l.u.^2
transition mode: (-0.7614, 0.6483)
(a) 3600 directions, step length 0.01 l.u.
largest change of B, raw BFGS: 2.098e+06 e.u./l.u.^2
largest change of B, Bofill: 43.92 e.u./l.u.^2
largest bound sqrt(2)|xi|/|s|: 62.11 e.u./l.u.^2
raw BFGS, directions leaving 0 negative: 20
raw BFGS, directions leaving 1 negative: 3561
raw BFGS, directions leaving 2 negative: 19
Bofill, directions leaving 1 negative: 3600
loss step: (-0.000089, -0.010000) l.u.
  model curvature -20.421, true 19.056 e.u./l.u.^2
  BFGS eigenvalues 9.310, 36897.8 e.u./l.u.^2
  Bofill eigenvalues -722.17, 503.97 e.u./l.u.^2
(b) start: (-0.86007, 0.65673) l.u., offset 0.05 l.u.
true eigenvalues at start: -909.30, 390.68 e.u./l.u.^2
step cap 0.1 l.u., gradient tolerance 1e-05 e.u./l.u.
safeguarded BFGS: 16 steps, 3 updates skipped
  end (-0.55822, 1.44173) l.u., E = -146.6995 e.u.
  smallest eigenvalue of B in run: 12.68 e.u./l.u.^2
  true eigenvalues at end: 410.53, 4068.20 e.u./l.u.^2
Bofill: 7 steps, end (-0.82200, 0.62431) l.u.
  step, distance to saddle (l.u.), mean curvature, eigenvalues of B
   1 9.60e-02   -911.69   -935.62    392.44
   2 2.05e-02   -840.58   -854.95    444.81
   3 3.31e-03    107.82   -945.37    414.78
   4 1.41e-03    120.81   -744.86    493.98
   5 1.28e-05    -82.61   -743.21    497.31
   6 3.02e-07    258.96   -750.87    490.24
   7 2.23e-11     89.01   -750.83    490.26
  final eigenvalues of B: -750.83, 490.26 e.u./l.u.^2
raw BFGS: 6 steps, end (-0.82200, 0.62431) l.u.
  final gradient norm 7.4e-06 e.u./l.u.
  largest |eigenvalue| of B: 9.358e+02 e.u./l.u.^2
  negative eigenvalues of B at end: 1
(c) start matrix 500 times unit matrix, error after 2 steps, e.u./l.u.^2
  SR1 4.3e-14, Bofill 57.41, Powell 265.68
PASS
```
